# Gap widths of a cosine crystal from n-step plane-wave coupling: a program that tests the result

```python
"""
Result under test: for -y'' + 2 q cos(2x) y = E y the n-th gap has, at small q,
the width  |q|^n / (2^(2n-3) ((n-1)!)^2),  with a relative error of order q^2.

Symbols
  q       strength of the coupling between plane waves p and p+2 or p-2
  n       number of the gap, between bands n and n+1
  a       lattice period of the physical crystal
  V1      Fourier component: V(X) = 2 V1 cos(2 pi X/a)
  V2      optional second harmonic: adds 2 V2 cos(4 pi X/a)
  E0      free-electron energy at the first zone boundary; q = V1/E0
"""
from math import factorial, pi, cos
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

mp.mp.dps = 40


def gap_law(n, q):
    """Leading width of gap n, in units of E0."""
    return abs(q)**n * mp.mpf(2)**(3 - 2*n) / factorial(n - 1)**2


def hamiltonian(momenta, q, second=0.0):
    """Plane-wave matrix: p^2 on the diagonal, couplings set by momentum steps."""
    p = np.asarray(momenta, dtype=float)
    step = np.abs(p[:, None] - p[None, :])
    return (np.diag(p**2) + q*np.isclose(step, 2)
            + second*np.isclose(step, 4))


def wave_set(n, outer):
    """Momenta from -n to n in steps of 2, plus outer waves on each side."""
    return np.arange(-n - 2*outer, n + 2*outer + 1, 2)


def edges_precise(n, q, outer=4):
    """Both edges of gap n from diagonalization with 40 digits."""
    p = [int(v) for v in wave_set(n, outer)]
    matrix = mp.zeros(len(p))
    for i, value in enumerate(p):
        matrix[i, i] = mp.mpf(value)**2
        if i + 1 < len(p):
            matrix[i, i + 1] = q
            matrix[i + 1, i] = q
    levels = sorted(mp.eigsy(matrix, eigvals_only=True))
    return levels[n - 1], levels[n]


# --- the law, the order of its error, and the midpoint shift ---
q_small = mp.mpf(1)/50
ratios = {}
coefficients = {}
for n in range(1, 7):
    low, high = edges_precise(n, q_small)
    ratios[n] = (high - low)/gap_law(n, q_small)
    deviation = ratios[n] - 1
    assert abs(deviation) < 0.2*q_small**2
    coefficients[n] = deviation/q_small**2
    shift = (low + high)/2 - n**2
    shift_law = -q_small**2/8 if n == 1 else q_small**2/(2*(n**2 - 1))
    assert abs(shift/shift_law - 1) < 2*q_small**2
    if n <= 4:
        low2, high2 = edges_precise(n, 2*q_small)
        deviation2 = (high2 - low2)/gap_law(n, 2*q_small) - 1
        assert abs(deviation2/deviation - 4) < 0.05
    # waves between -n and n alone already give the leading width
    low_in, high_in = edges_precise(n, q_small, outer=0)
    inner_ratio = (high_in - low_in)/gap_law(n, q_small)
    assert abs(inner_ratio - 1) < 0.5*q_small**2

# --- exact elimination of all waves except p = n and p = -n ---
q_test = 0.4
for n in range(1, 6):
    p = wave_set(n, 5)
    H = hamiltonian(p, q_test)
    levels = np.linalg.eigvalsh(H)
    pair = np.where(np.abs(p) == n)[0]
    rest = np.where(np.abs(p) != n)[0]
    inner = np.where(np.abs(p) < n)[0]
    for energy, sign in ((levels[n - 1], -1), (levels[n], +1)):
        resolvent = np.linalg.inv(energy*np.eye(len(rest))
                                  - H[np.ix_(rest, rest)])
        link = H[np.ix_(pair, rest)]
        effective = H[np.ix_(pair, pair)] + link @ resolvent @ link.T
        coupling = effective[0, 1]
        block = energy*np.eye(len(inner)) - H[np.ix_(inner, inner)]
        determinant = np.linalg.det(block) if len(inner) else 1.0
        assert abs(coupling*determinant/q_test**n - 1) < 1e-6
        assert abs(effective[0, 0] - effective[1, 1]) < 1e-11
        assert abs(effective[0, 0] + sign*coupling - energy) < 1e-11

# --- cutting the chain at p = 0 closes the even gaps ---
for n in (2, 4):
    p = wave_set(n, 4)
    full = np.linalg.eigvalsh(hamiltonian(p, q_test))
    cut = np.linalg.eigvalsh(hamiltonian(p[p != 0], q_test))
    assert full[n] - full[n - 1] > 1e-5
    assert abs(cut[n - 1] - cut[n - 2]) < 1e-11

# --- a second harmonic adds to the two-step coupling with its sign ---
q2 = 0.02
for second in (0.5*q2**2, -0.125*q2**2, -0.5*q2**2):
    levels = np.linalg.eigvalsh(hamiltonian(wave_set(2, 5), q2, second))
    expected = 2*abs(second + q2**2/4)
    assert abs((levels[2] - levels[1])/expected - 1) < 5*q2**2

# --- worked example: a model crystal with round parameters ---
period_angstrom = 4.0
V1_eV = 1.0
V2_eV = 0.05
hartree_eV = const.value("Hartree energy in eV")
bohr_angstrom = const.value("Bohr radius")/const.angstrom
period = period_angstrom/bohr_angstrom
V1 = V1_eV/hartree_eV
E0 = pi**2/(2*period**2)
E0_eV = E0*hartree_eV
q = V1/E0

full_gap = {}
for n in range(1, 5):
    low, high = edges_precise(n, mp.mpf(q), outer=6)
    full_gap[n] = float(high - low)*E0_eV

# bands over half of the reduced zone: monotone, with edges at k = 0 or 1
k_values = np.linspace(0, 1, 101)
bands = np.array([np.linalg.eigvalsh(hamiltonian(k + 2*np.arange(-8, 9), q))
                  for k in k_values])
for n in range(1, 5):
    slopes = np.diff(bands[:, n - 1])
    assert np.all(slopes > 0) or np.all(slopes < 0)
    scanned = bands[:, n].min() - bands[:, n - 1].max()
    assert abs(scanned*E0_eV - full_gap[n]) < 1e-9


def over_one_period(energy):
    """Even and odd solutions, with slopes, after one period (atomic units)."""
    def rhs(X, u):
        factor = 2*(2*V1*cos(2*pi*X/period) - energy)
        return [u[1], factor*u[0], u[3], factor*u[2]]
    run = solve_ivp(rhs, (0, period), [1, 0, 0, 1], method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert run.success
    return run.y[:, -1]


real_space = {}
for n in (1, 2, 3):
    bracket = ((n**2 - 0.9)*E0, (n**2 + 0.9)*E0)
    even_edge = brentq(lambda e: over_one_period(e)[1], *bracket,
                       xtol=1e-13, rtol=1e-13)
    odd_edge = brentq(lambda e: over_one_period(e)[2], *bracket,
                      xtol=1e-13, rtol=1e-13)
    width = even_edge - odd_edge
    assert width > 0
    assert abs(width*hartree_eV - full_gap[n]) < 1e-7

    def trace(energy):
        u = over_one_period(energy)
        return abs(u[0] + u[3])
    # no Bloch wave inside the gap, Bloch waves just outside it
    assert trace((even_edge + odd_edge)/2) > 2
    assert trace(even_edge + width/4) < 2
    assert trace(odd_edge - width/4) < 2
    real_space[n] = (odd_edge*hartree_eV, even_edge*hartree_eV)

# --- printed numbers ---
print(f"lattice period a = {period_angstrom:.1f} angstrom")
print(f"Fourier component V1 = {V1_eV:.2f} eV")
print(f"potential range = {-2*V1_eV:.1f} to {2*V1_eV:.1f} eV")
print(f"zone-boundary energy E0 = {E0_eV:.4f} eV")
print(f"q = V1/E0 = {q:.4f} (no unit)")
for j in (1, 2):
    denominator = (3**2 - (3 - 2*j)**2)*E0_eV
    print(f"n=3, denominator of step {j} = {denominator:.3f} eV")
coupling3 = V1_eV**3/(8*E0_eV)**2
print(f"n=3, three-step coupling = {coupling3:.4e} eV")
for n in range(1, 5):
    law_eV = float(gap_law(n, q))*E0_eV
    print(f"gap {n}, law = {law_eV:.4e} eV")
    print(f"gap {n}, full diagonalization = {full_gap[n]:.4e} eV")
    error = 100*(law_eV/full_gap[n] - 1)
    print(f"gap {n}, error of law = {error:.2f} percent")
for n in (1, 2, 3):
    low, high = real_space[n]
    print(f"gap {n}, lower edge (odd), real space = {low:.5f} eV")
    print(f"gap {n}, upper edge (even), real space = {high:.5f} eV")
    print(f"gap {n}, free-electron energy = {n**2*E0_eV:.5f} eV")
for n in range(1, 7):
    print(f"n={n}, q=0.02: (true/law - 1)/q^2 = "
          f"{float(coefficients[n]):.5f} (no unit)")
for sign in (1, -1):
    second_eV = sign*V2_eV
    levels = np.linalg.eigvalsh(
        hamiltonian(wave_set(2, 6), q, second_eV/E0_eV))
    estimate = 2*abs(second_eV + V1_eV**2/(4*E0_eV))
    print(f"V2 = {second_eV:+.2f} eV: gap 2, leading = {estimate:.4f} eV")
    print(f"V2 = {second_eV:+.2f} eV: gap 2, full = "
          f"{(levels[2] - levels[1])*E0_eV:.4f} eV")
print("no test failed")
```

Running it gives:

```
lattice period a = 4.0 angstrom
Fourier component V1 = 1.00 eV
potential range = -2.0 to 2.0 eV
zone-boundary energy E0 = 2.3502 eV
q = V1/E0 = 0.4255 (no unit)
n=3, denominator of step 1 = 18.802 eV
n=3, denominator of step 2 = 18.802 eV
n=3, three-step coupling = 2.8289e-03 eV
gap 1, law = 2.0000e+00 eV
gap 1, full diagonalization = 1.9944e+00 eV
gap 1, error of law = 0.28 percent
gap 2, law = 2.1275e-01 eV
gap 2, full diagonalization = 2.0864e-01 eV
gap 2, error of law = 1.97 percent
gap 3, law = 5.6578e-03 eV
gap 3, full diagonalization = 5.6377e-03 eV
gap 3, error of law = 0.36 percent
gap 4, law = 6.6871e-05 eV
gap 4, full diagonalization = 6.6791e-05 eV
gap 4, error of law = 0.12 percent
gap 1, lower edge (odd), real space = 1.29977 eV
gap 1, upper edge (even), real space = 3.29413 eV
gap 1, free-electron energy = 2.35019 eV
gap 2, lower edge (odd), real space = 9.36532 eV
gap 2, upper edge (even), real space = 9.57396 eV
gap 2, free-electron energy = 9.40075 eV
gap 3, lower edge (odd), real space = 21.17552 eV
gap 3, upper edge (even), real space = 21.18116 eV
gap 3, free-electron energy = 21.15170 eV
n=1, q=0.02: (true/law - 1)/q^2 = -0.01562 (no unit)
n=2, q=0.02: (true/law - 1)/q^2 = -0.11110 (no unit)
n=3, q=0.02: (true/law - 1)/q^2 = -0.01953 (no unit)
n=4, q=0.02: (true/law - 1)/q^2 = -0.00667 (no unit)
n=5, q=0.02: (true/law - 1)/q^2 = -0.00304 (no unit)
n=6, q=0.02: (true/law - 1)/q^2 = -0.00163 (no unit)
V2 = +0.05 eV: gap 2, leading = 0.3127 eV
V2 = +0.05 eV: gap 2, full = 0.3067 eV
V2 = -0.05 eV: gap 2, leading = 0.1127 eV
V2 = -0.05 eV: gap 2, full = 0.1106 eV
no test failed
```
